# Regularized Abel inversion and noise amplification near the optical axis: a program that tests the result

```python
# Regularized Abel inversion of axisymmetric emission, and its noise on axis.
# Result under test: minimizing
#   spacing*sum (I - A eps)^2 + ell^3 * integral 2 pi r (d eps/dr)^2 dr
# filters each spatial frequency k by 1/(1+(k ell)^3), and chord noise sigma
# gives Var eps(0) = sigma^2 spacing/(6 pi ell^3), while for r >> ell
# and well inside the outer radius
# Var eps(r) = sigma^2 spacing/(9 sqrt(3) pi r ell^2).
# eps: emission coefficient; I: chord integral; A: chord matrix;
# spacing: distance between chords; ell: smoothing length; a: Gaussian radius.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve, solve_triangular, toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import j0

pi = np.pi


def forward_matrix(chords, nodes):
    """Exact chord integrals of hat functions; the value at the last node is 0."""
    y = chords[:, None]
    r = np.maximum(nodes[None, :], y)
    s = np.sqrt(r**2 - y**2)
    d0 = 2 * np.diff(s, axis=1)
    d1 = np.diff(r * s + y**2 * np.log(r + s), axis=1)
    lo, hi = nodes[:-1], nodes[1:]
    matrix = (hi * d0 - d1) / (hi - lo)
    rising = (d1 - lo * d0) / (hi - lo)
    matrix[:, 1:] += rising[:, :-1]
    return matrix


def gradient_penalty(nodes):
    """Matrix of the integral 2 pi r (d eps/dr)^2 dr for linear elements."""
    m = len(nodes) - 1
    diff = -np.eye(m) + np.eye(m, k=1)
    weight = pi * (nodes[1:] + nodes[:-1]) / np.diff(nodes)
    return diff.T @ (weight[:, None] * diff)


class Setup:
    def __init__(self, radius, n_chords, nodes_per_chord):
        self.spacing = radius / n_chords
        self.chords = (np.arange(n_chords) + 0.5) * self.spacing
        self.nodes = np.linspace(0, radius, n_chords * nodes_per_chord + 1)
        self.A = forward_matrix(self.chords, self.nodes)
        self.P = gradient_penalty(self.nodes)

    def inverse(self, ell):
        normal = self.spacing * self.A.T @ self.A + ell**3 * self.P
        return solve(normal, self.spacing * self.A.T, assume_a='pos')


def onion_matrix(n, spacing):
    """Chord lengths in shells of constant emission, chords at mid-shell."""
    y = ((np.arange(n) + 0.5) * spacing)[:, None]
    edges = np.maximum((np.arange(n + 1) * spacing)[None, :], y)
    return 2 * np.diff(np.sqrt(edges**2 - y**2), axis=1)


def filtered_gaussian(r, a, ell):
    """Spectrally filtered exp(-r^2/a^2) from the inverse Hankel integral."""
    k = np.linspace(0, 14 / a, 4001)
    spectrum = pi * a**2 * np.exp(-(k * a)**2 / 4)
    return simpson(k * j0(k * r) * spectrum / (1 + (k * ell)**3), x=k) / (2*pi)


# ---- transform inversion, checked on a hollow profile r^2 exp(-r^2)
x = np.linspace(-8, 8, 801)
dx = x[1] - x[0]
rho2 = x[:, None]**2 + x[None, :]**2
projection = (rho2 * np.exp(-rho2)).sum(axis=1) * dx
k = np.linspace(0, 14, 1401)
transform = np.cos(np.outer(k, x)) @ projection * dx
for r in (0.0, 0.4, 1.0, 2.0):
    back = simpson(k * j0(k * r) * transform, x=k) / (2 * pi)
    assert abs(back - r**2 * np.exp(-r**2)) < 1e-6

# ---- closed integrals behind the two noise limits
axis_integral = quad(lambda q: q**2 / (1 + q**3)**2, 0, np.inf)[0]
far_integral = quad(lambda q: q / (1 + q**3)**2, 0, np.inf)[0]
assert abs(axis_integral - 1 / 3) < 1e-7
assert abs(far_integral - 2 * pi / (9 * np.sqrt(3))) < 1e-7

# ---- discrete solver against continuum laws on a fine grid (ell = 1)
fine = Setup(20.0, 300, 2)
G_fine = fine.inverse(1.0)
a_test = 4.0
data = np.sqrt(pi) * a_test * np.exp(-(fine.chords / a_test)**2)
direct = fine.A @ np.exp(-(fine.nodes[:-1] / a_test)**2)
assert np.max(np.abs(direct - data)) < 1e-3 * data[0]
recon = G_fine @ data
for r in (0.0, 2.0, 5.0):
    j = int(np.argmin(np.abs(fine.nodes - r)))
    expected = filtered_gaussian(fine.nodes[j], a_test, 1.0)
    assert abs(recon[j] - expected) < 5e-3
amp_fine = np.linalg.norm(G_fine, axis=1)
law_axis_fine = np.sqrt(fine.spacing / (6 * pi))
assert abs(amp_fine[0] / law_axis_fine - 1) < 0.02
q = np.linspace(0, 60, 60001)
for r in (1.0, 3.0, 6.0):
    j = int(np.argmin(np.abs(fine.nodes - r)))
    rj = fine.nodes[j]
    full = simpson(q**2 * j0(q * rj)**2 / (1 + q**3)**2, x=q)
    assert abs(amp_fine[j] / np.sqrt(fine.spacing*full/(2*pi)) - 1) < 0.02
far_law = np.sqrt(fine.spacing / (9 * np.sqrt(3) * pi * rj))
assert abs(amp_fine[j] / far_law - 1) < 0.03
coarse = Setup(20.0, 150, 4)
amp_coarse = np.linalg.norm(coarse.inverse(1.0)[0])
ratio_reg = amp_fine[0] / amp_coarse
assert abs(ratio_reg * np.sqrt(2) - 1) < 0.02

# ---- onion peeling: local Toeplitz law and growth as 1/spacing
m = np.arange(1, 600)
series = np.r_[np.sqrt(0.5), np.sqrt(m + 0.5) - np.sqrt(m - 0.5)]
lower = np.tril(toeplitz(series))
tau = solve_triangular(lower, np.eye(600)[:, 0], lower=True)
tau_sum = np.sum(tau**2)
onion_200 = np.linalg.norm(np.linalg.inv(onion_matrix(200, 1.0)), axis=1)
onion_law = np.sqrt(tau_sum / (8 * 100.5))
assert abs(onion_200[100] / onion_law - 1) < 0.03

# ---- worked example (lengths in cm, eps in uW cm^-3 sr^-1)
a, R, N, eps0 = 1.5, 5.0, 50, 1.0
ex = Setup(R, N, 4)
y, nodes, d = ex.chords, ex.nodes[:-1], ex.spacing


def chord_signal(position):
    return np.sqrt(pi) * a * eps0 * np.exp(-(position / a)**2)


I0 = chord_signal(y)
sigma = 0.01 * chord_signal(0.0)
truth = eps0 * np.exp(-(nodes / a)**2)

# leading bias coefficient and optimum smoothing length
small = 0.02
bias_coefficient = (1 - filtered_gaussian(0, 1.0, small)) / small**3
assert abs(bias_coefficient / (6 * np.sqrt(pi)) - 1) < 0.01
B = 6 * np.sqrt(pi) * eps0 / a**3
V = sigma**2 * d / (6 * pi)
ell_law = (V / (2 * B**2))**(1 / 9)
rms_law = np.sqrt(3) * B * ell_law**3


def continuum_mse(log_ell, noise):
    ell = np.exp(log_ell)
    bias = eps0 * (filtered_gaussian(0, a, ell) - 1)
    return bias**2 + noise**2 * d / (6 * pi * ell**3)


def best_continuum(noise):
    found = minimize_scalar(continuum_mse, args=(noise,), method='bounded',
                            bounds=(np.log(0.005), 0.0),
                            options={'xatol': 1e-6})
    return np.exp(found.x), np.sqrt(found.fun)


def matrix_mse(log_ell):
    row = ex.inverse(np.exp(log_ell))[0]
    return (row @ I0 - eps0)**2 + sigma**2 * row @ row


ell_cont, rms_cont = best_continuum(sigma)
found = minimize_scalar(matrix_mse, method='bounded',
                        bounds=(np.log(0.05), np.log(0.6)))
ell, rms_matrix = np.exp(found.x), np.sqrt(found.fun)
assert abs(ell_law / ell_cont - 1) < 0.10
assert abs(ell / ell_cont - 1) < 0.10
rms_ratio = best_continuum(sigma / 1e2)[1] / best_continuum(sigma / 1e4)[1]
exponent = np.log(rms_ratio) / np.log(100)
assert abs(exponent - 2 / 3) < 0.01

G = ex.inverse(ell)
std = sigma * np.linalg.norm(G, axis=1)
bias = G @ I0 - truth
std_law = sigma * np.sqrt(d / (6 * pi * ell**3))
bias_cont = eps0 * (filtered_gaussian(0, a, ell) - 1)
# chord spacing is not small against ell here, hence 10 percent
assert abs(std[0] / std_law - 1) < 0.10
assert abs(bias[0] - bias_cont) < 0.005
j1 = int(np.argmin(np.abs(nodes - 1.0)))
ratio_matrix = std[0] / std[j1]
ratio_law = np.sqrt(1.5 * np.sqrt(3) * nodes[j1] / ell)
assert abs(ratio_matrix / ratio_law - 1) < 0.10
central_share = np.sum(G[0, y < 2 * ell]**2) / np.sum(G[0]**2)
assert central_share > 0.8

onion_inverse = np.linalg.inv(onion_matrix(N, d))
onion_std = sigma * np.linalg.norm(onion_inverse, axis=1)
onion_half = np.linalg.norm(np.linalg.inv(onion_matrix(2*N, d/2))[0])
ratio_onion = sigma * onion_half / onion_std[0]
assert abs(ratio_onion / 2 - 1) < 0.02

# ---- noisy trials and choice of ell from the data
rng = np.random.default_rng(12)
trials = 2000
noisy = I0[:, None] + sigma * rng.standard_normal((N, trials))
sample_std = np.std(G[0] @ noisy)
assert abs(sample_std / std[0] - 1) < 0.06
ell_grid = np.geomspace(0.06, 0.6, 30)
scores, axis_values = [], []
i_test = int(np.argmin(np.abs(ell_grid - ell)))
for i, trial_ell in enumerate(ell_grid):
    operator = ex.inverse(trial_ell)
    H = ex.A @ operator
    score = np.sum((noisy - H @ noisy)**2, axis=0) + 2*sigma**2*np.trace(H)
    scores.append(score)
    axis_values.append(operator[0] @ noisy)
    if i == i_test:
        risk = np.sum((H @ I0 - I0)**2) + sigma**2 * np.sum(H**2)
        error_of_mean = np.std(score) / np.sqrt(trials)
        risk_estimate = np.mean(score) - N * sigma**2
        assert abs(risk_estimate - risk) < 4 * error_of_mean
choice = np.argmin(np.array(scores), axis=0)
chosen_ell = ell_grid[choice]
chosen_axis = np.array(axis_values)[choice, np.arange(trials)]
rms_chosen = np.sqrt(np.mean((chosen_axis - eps0)**2))

# ---- neglected effects, rough inputs for sputtered Al in argon
wavelength, A_ul, g_u, g_l = 396e-9, 1.0e8, 2, 4
T_gas, n_Al, level_eV = 500.0, 1.0e10, 0.014
mass = 26.98 * const.atomic_mass
v_th = np.sqrt(2 * const.k * T_gas / mass)
boltz = (g_l / 2) * np.exp(-level_eV * const.e / (const.k * T_gas))
lower_fraction = boltz / (1 + boltz)
cross = wavelength**3 * g_u * A_ul / (8 * pi * g_l * np.sqrt(pi) * v_th)
# same cross section from a Lorentz line averaged over atomic velocities
v_nat = wavelength * A_ul / (4 * pi)
velocity_mean = quad(lambda t: np.exp(-(v_nat * np.tan(t) / v_th)**2),
                     -pi/2, pi/2, limit=400)[0] * v_nat / (np.sqrt(pi)*v_th)
cross_check = wavelength**2 / (2 * pi) * g_u / g_l * velocity_mean
assert abs(cross_check / cross - 1) < 0.02
absorption = cross * 1e4 * n_Al * lower_fraction
hv, hw = np.polynomial.hermite.hermgauss(40)
loss = np.zeros(N)
for i, yi in enumerate(y):
    half = np.sqrt(R**2 - yi**2)
    path = np.linspace(-half, half, 401)
    depth = absorption * (half - path)
    passed = np.exp(-depth[:, None] * np.exp(-hv**2)) @ hw / np.sqrt(pi)
    local = eps0 * np.exp(-(path**2 + yi**2) / a**2)
    loss[i] = simpson(local * (passed - 1), x=path)
shift_absorption = G[0] @ loss
offset = 0.02
shift_plus = G[0] @ (chord_signal(y + offset) - I0)
shift_minus = G[0] @ (chord_signal(y - offset) - I0)
gx, gw = np.polynomial.legendre.leggauss(8)
averaged = chord_signal(y[:, None] + 0.5 * d * gx) @ gw / 2
shift_width = G[0] @ (averaged - I0)
std_signal = sigma * np.sqrt(np.sum(G[0]**2 * I0 / chord_signal(0.0)))

# ---- printed results
U = "uW cm^-3 sr^-1"
print(f"Gaussian radius a = {a:.2f} cm, outer radius R = {R:.2f} cm")
print(f"chords = {N}, spacing = {d:.3f} cm, node step = {nodes[1]:.3f} cm")
print(f"true axis emission = {eps0:.3f} {U}")
print(f"central chord signal = {chord_signal(0.0):.4f} uW cm^-2 sr^-1")
print(f"chord noise sigma = {sigma:.5f} uW cm^-2 sr^-1")
print(f"integral for axis noise = {axis_integral:.6f}")
print(f"integral for far noise = {far_integral:.6f}")
print(f"fine grid axis std, matrix/law = {amp_fine[0]/law_axis_fine:.4f}")
print(f"fine grid std at r = 6 ell, matrix/law = {amp_fine[j]/far_law:.4f}")
print(f"halved spacing, fixed ell: axis std times {ratio_reg:.4f}")
print(f"halved spacing, onion peeling: axis std times {ratio_onion:.4f}")
print(f"onion series sum tau^2 = {tau_sum:.4f}")
print(f"onion std at shell 100, matrix/law = {onion_200[100]/onion_law:.4f}")
print(f"axis bias coefficient (numerical) = {bias_coefficient:.4f}")
print(f"V = {V:.4e} (uW cm^-3 sr^-1)^2 cm^3, B = {B:.4f} uW cm^-6 sr^-1")
print(f"optimum ell: leading law = {ell_law:.4f} cm")
print(f"optimum ell: full filter = {ell_cont:.4f} cm, matrix = {ell:.4f} cm")
print(f"least axis rms error: leading law = {rms_law:.4f} {U}")
print(f"least axis rms error: full filter = {rms_cont:.4f} {U}")
print(f"least axis rms error: matrix = {rms_matrix:.4f} {U}")
print(f"exponent of rms error in sigma = {exponent:.4f}")
print(f"axis std at matrix optimum: matrix = {std[0]:.4f} {U}")
print(f"axis std at matrix optimum: law = {std_law:.4f} {U}")
print(f"axis amplification: regularized = {std[0]/sigma:.3f} cm^-1")
print(f"axis amplification: onion = {onion_std[0]/sigma:.3f} cm^-1")
print(f"axis bias: matrix = {bias[0]:.4f}, filter = {bias_cont:.4f} {U}")
print(f"std ratio axis/(r=1 cm): matrix {ratio_matrix:.3f}, law {ratio_law:.3f}")
print(f"axis variance from chords with y < 2 ell = {100*central_share:.1f} %")
print(f"axis std over {trials} noisy trials = {sample_std:.4f} {U}")
print(f"One noisy trial, values in {U}:")
one = G @ noisy[:, 0]
one_onion = onion_inverse @ noisy[:, 0]
for shell in (0, 1, 5, 10, 20):
    n = int(np.argmin(np.abs(nodes - y[shell])))
    print(f" r={y[shell]:.2f} cm true {truth[n]:.4f} reg {one[n]:.4f}"
          f" std {std[n]:.4f} onion {one_onion[shell]:.4f}"
          f" std {onion_std[shell]:.4f}")
p10, p50, p90 = np.percentile(chosen_ell, [10, 50, 90])
print(f"data-chosen ell (coarse grid), 10/50/90 % = {p10:.3f}/{p50:.3f}/{p90:.3f} cm")
print(f"axis rms error with data-chosen ell = {rms_chosen:.4f} {U}")
print(f"prediction risk/sigma^2: exact {risk/sigma**2:.3f},"
      f" from criterion {risk_estimate/sigma**2:.3f}")
print(f"rough inputs: wavelength {wavelength*1e9:.0f} nm, A {A_ul:.1e} s^-1")
print(f"rough inputs: gas {T_gas:.0f} K, Al density {n_Al:.1e} cm^-3")
print(f"lower level: {level_eV:.3f} eV, fraction {lower_fraction:.3f}")
print(f"line-centre cross section = {cross*1e4:.3e} cm^2")
print(f"line-centre optical depth over 2R = {absorption*2*R:.4f}")
print(f"axis shift, self-absorption = {shift_absorption:.4f} {U}")
print(f"axis shift, chords {offset:.2f} cm further out = {shift_plus:.4f} {U}")
print(f"axis shift, chords {offset:.2f} cm further in = {shift_minus:.4f} {U}")
print(f"axis shift, chord width {d:.2f} cm = {shift_width:.5f} {U}")
print(f"axis std if noise variance follows signal = {std_signal:.4f} {U}")
print("all tests passed")
```

Printed output:

```
Gaussian radius a = 1.50 cm, outer radius R = 5.00 cm
chords = 50, spacing = 0.100 cm, node step = 0.025 cm
true axis emission = 1.000 uW cm^-3 sr^-1
central chord signal = 2.6587 uW cm^-2 sr^-1
chord noise sigma = 0.02659 uW cm^-2 sr^-1
integral for axis noise = 0.333333
integral for far noise = 0.403067
fine grid axis std, matrix/law = 0.9997
fine grid std at r = 6 ell, matrix/law = 0.9915
halved spacing, fixed ell: axis std times 0.7081
halved spacing, onion peeling: axis std times 2.0000
onion series sum tau^2 = 3.0857
onion std at shell 100, matrix/law = 0.9991
axis bias coefficient (numerical) = 10.6317
V = 3.7500e-06 (uW cm^-3 sr^-1)^2 cm^3, B = 3.1510 uW cm^-6 sr^-1
optimum ell: leading law = 0.1790 cm
optimum ell: full filter = 0.1826 cm, matrix = 0.1797 cm
least axis rms error: leading law = 0.0313 uW cm^-3 sr^-1
least axis rms error: full filter = 0.0307 uW cm^-3 sr^-1
least axis rms error: matrix = 0.0305 uW cm^-3 sr^-1
exponent of rms error in sigma = 0.6665
axis std at matrix optimum: matrix = 0.0247 uW cm^-3 sr^-1
axis std at matrix optimum: law = 0.0254 uW cm^-3 sr^-1
axis amplification: regularized = 0.928 cm^-1
axis amplification: onion = 7.439 cm^-1
axis bias: matrix = -0.0179, filter = -0.0173 uW cm^-3 sr^-1
std ratio axis/(r=1 cm): matrix 3.729, law 3.802
axis variance from chords with y < 2 ell = 90.0 %
axis std over 2000 noisy trials = 0.0247 uW cm^-3 sr^-1
One noisy trial, values in uW cm^-3 sr^-1:
 r=0.05 cm true 0.9989 reg 0.9648 std 0.0247 onion 1.1059 std 0.1978
 r=0.15 cm true 0.9900 reg 0.9557 std 0.0200 onion 0.7987 std 0.1270
 r=0.55 cm true 0.8742 reg 0.8586 std 0.0089 onion 0.8207 std 0.0692
 r=1.05 cm true 0.6126 reg 0.6172 std 0.0065 onion 0.5813 std 0.0505
 r=2.05 cm true 0.1545 reg 0.1546 std 0.0047 onion 0.1652 std 0.0363
data-chosen ell (coarse grid), 10/50/90 % = 0.133/0.156/0.168 cm
axis rms error with data-chosen ell = 0.0382 uW cm^-3 sr^-1
prediction risk/sigma^2: exact 11.158, from criterion 10.978
rough inputs: wavelength 396 nm, A 1.0e+08 s^-1
rough inputs: gas 500 K, Al density 1.0e+10 cm^-3
lower level: 0.014 eV, fraction 0.591
line-centre cross section = 1.256e-12 cm^2
line-centre optical depth over 2R = 0.0742
axis shift, self-absorption = -0.0259 uW cm^-3 sr^-1
axis shift, chords 0.02 cm further out = 0.0191 uW cm^-3 sr^-1
axis shift, chords 0.02 cm further in = -0.0198 uW cm^-3 sr^-1
axis shift, chord width 0.10 cm = -0.00071 uW cm^-3 sr^-1
axis std if noise variance follows signal = 0.0244 uW cm^-3 sr^-1
all tests passed
```
